# Second-Order Resistance of a Round Wire with Sinusoidal Radius: a program that tests the result

```python
"""
Resistance of a round wire with radius r_s(z) = R + a cos(k z).
Result under test, with x = k R and I0, I1 modified Bessel functions:
    resistance / smooth resistance = 1 + (a/R)^2 F(x) + O(a^4),
    F(x) = x I0(x)/I1(x) - 1/2,   F -> 3/2 for x -> 0.
The smooth wire has the mean radius R. Local Ohm's law, insulating surface.
The independent solver minimizes the dissipation in the wavy wire directly,
with polynomials in radius and sines along the axis (no Bessel functions).
In the solver all lengths are in units of R.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy.optimize import brentq
from scipy.special import ive


def bessel_term(x):
    return x * ive(0, x) / ive(1, x)


def F(x):
    return bessel_term(x) - 0.5


def solve_wire(amplitudes, x, radial_to_axial=1.0, n_rad=10, n_ax=10):
    """Full solution for radius 1 + sum_n amplitudes[n-1] cos(n k z).

    radial_to_axial is the ratio of radial to axial conductivity.
    Returns resistance ratio, expansion coefficients, current at each z.
    """
    n_theta = 64
    theta = 2 * np.pi * np.arange(n_theta) / n_theta
    nodes, weights = legendre.leggauss(24)
    s, ws = (nodes + 1) / 2, weights / 2
    h = np.ones(n_theta)
    slope = np.zeros(n_theta)
    for n, amp in enumerate(amplitudes, start=1):
        h += amp * np.cos(n * theta)
        slope -= amp * n * x * np.sin(n * theta)
    t = 2 * s**2 - 1
    P = legendre.legvander(t, n_rad - 1)
    dP = np.zeros_like(P)
    for m in range(1, n_rad):
        unit = np.zeros(n_rad)
        unit[m] = 1.0
        dP[:, m] = legendre.legval(t, legendre.legder(unit)) * 4 * s
    order = np.arange(1, n_ax + 1)
    sines = np.sin(np.outer(theta, order))
    cosines = np.cos(np.outer(theta, order)) * order * x
    d_r = (dP[:, None, :, None] * sines[None, :, None, :]
           / h[None, :, None, None])
    d_z = (P[:, None, :, None] * cosines[None, :, None, :]
           - s[:, None, None, None] * slope[None, :, None, None] * d_r)
    w = (2 * s * ws)[:, None] * (h**2)[None, :] / n_theta
    wf = w.ravel()
    Dr = d_r.reshape(wf.size, -1)
    Dz = d_z.reshape(wf.size, -1)
    matrix = (Dz.T @ (wf[:, None] * Dz)
              + radial_to_axial * Dr.T @ (wf[:, None] * Dr))
    coef = np.linalg.solve(matrix, -Dz.T @ wf)
    u_z = 1 + Dz @ coef
    u_r = Dr @ coef
    conductance = np.sum(wf * (u_z**2 + radial_to_axial * u_r**2))
    current = (w * u_z.reshape(w.shape)).sum(axis=0) * n_theta
    return 1 / conductance, coef.reshape(n_rad, n_ax), current


def second_order_coefficient(shape, x, radial_to_axial=1.0):
    """Coefficient of eps^2 from full solutions at small amplitudes."""
    shape = np.array(shape, dtype=float)

    def scaled(eps):
        plus = solve_wire(eps * shape, x, radial_to_axial)[0]
        minus = solve_wire(-eps * shape, x, radial_to_axial)[0]
        return ((plus + minus) / 2 - 1) / eps**2
    return (4 * scaled(0.005) - scaled(0.01)) / 3


def neck_field(coef, x, s):
    """Axial field over mean field at the neck, at fraction s of its radius."""
    n_rad, n_ax = coef.shape
    P = legendre.legvander(np.array([2 * s**2 - 1]), n_rad - 1)[0]
    order = np.arange(1, n_ax + 1)
    return 1 + P @ coef @ (order * x * (-1.0)**order)


def surface_scattering_loss(mfp):
    """Fractional loss of conductivity, diffuse surface, mfp in units of R.

    Average over start points in the disc and directions of flight of the
    weight 3 cos^2 times the chance to reach the surface without a collision.
    """
    nodes, weights = legendre.leggauss(64)
    q, wq = (nodes + 1) / 2, weights / 2
    r = (1 - q**2)[:, None, None]
    w_r = (4 * q * (1 - q**2) * wq)[:, None, None]
    phi = (np.pi * q)[None, :, None]
    w_phi = wq[None, :, None]
    mu = q[None, None, :]
    w_mu = (3 * q**2 * wq)[None, None, :]
    distance = -r * np.cos(phi) + np.sqrt(1 - (r * np.sin(phi))**2)
    survive = np.exp(-distance / (mfp * np.sqrt(1 - mu**2)))
    return np.sum(w_r * w_phi * w_mu * survive)


# Second-order coefficient over a wide range of wavelengths
print("x = kR | F from full solver | F from Bessel formula (no unit)")
for x_test in (0.1, 0.5, 1.0, 2.0, 4.0, 6.0):
    direct = second_order_coefficient([1.0], x_test)
    assert abs(direct / F(x_test) - 1) < 1e-5
    print(f"  {x_test:4.1f} | {direct:.5f} | {F(x_test):.5f}")

# Limits of the formula
x_small, x_large = 0.2, 50.0
assert abs(F(x_small) - (1.5 + x_small**2 / 4 - x_small**4 / 96)) < 1e-6
assert abs((F(x_large) - x_large) / (3 / (8 * x_large)) - 1) < 0.05
print(f"F at x = 0.001: {F(0.001):.6f}")
print(f"F at x = 50: {F(x_large):.4f}")
x_ten = brentq(lambda y: F(y) / 1.5 - 1.1, 0.1, 3.0)
print(f"F is 10 % above 3/2 at x = {x_ten:.3f}, "
      f"period/R = {2 * np.pi / x_ten:.2f}")

# Slices in series at finite amplitude and very long wavelength
eps_big = 0.2
long_wave = solve_wire([eps_big], 0.01)[0]
slices = (1 - eps_big**2)**-1.5
assert abs(long_wave - slices) < 1e-5
print(f"a/R = 0.2, x = 0.01: full ratio {long_wave:.6f}, "
      f"slices {slices:.6f}")

# The remainder after second order is of fourth order
rest = [solve_wire([e], 0.5)[0] - 1 - F(0.5) * e**2 for e in (0.05, 0.1)]
power = np.log2(abs(rest[1] / rest[0]))
assert abs(power - 4) < 0.1
print(f"power of a in the remainder at x = 0.5: {power:.3f}")

# Harmonics add at second order
mixed = second_order_coefficient([1.0, 0.7], 1.0)
mixed_sum = F(1.0) + 0.7**2 * F(2.0)
assert abs(mixed / mixed_sum - 1) < 1e-5
print(f"two harmonics (1 and 0.7), x = 1: full {mixed:.5f}, "
      f"sum {mixed_sum:.5f}")

# Cobalt nanowire, rough typical values
R_nm, a_nm, period_nm, length_um = 100.0, 15.0, 400.0, 10.0
rho_uohm_cm, mfp_nm, rho_axis_ratio = 6.0, 10.0, 2.0
eps = a_nm / R_nm
x = 2 * np.pi * R_nm / period_nm
smooth_ohm = (rho_uohm_cm * 1e-8 * length_um * 1e-6
              / (np.pi * (R_nm * 1e-9)**2))
full, coef, current = solve_wire([eps], x)
second = eps**2 * F(x)
assert np.ptp(current) < 1e-6
assert abs((full - 1) / second - 1) < 0.05

# First-order field at the neck, tested at small amplitude
tiny = 1e-3
coef_tiny = solve_wire([tiny], x)[1]
surface_first = bessel_term(x)
axis_first = x / (ive(1, x) * np.exp(x))
for s_pos, expected in ((1.0, surface_first), (0.0, axis_first)):
    slope_field = (neck_field(coef_tiny, x, s_pos) - 1) / tiny
    assert abs(slope_field / expected - 1) < 1e-2

print(f"Co wire: R = {R_nm:.0f} nm, a = {a_nm:.0f} nm, "
      f"period = {period_nm:.0f} nm")
print(f"length = {length_um:.0f} um, resistivity = {rho_uohm_cm:.1f} "
      f"uohm cm, mean free path = {mfp_nm:.0f} nm")
print(f"a/R = {eps:.3f}, x = kR = {x:.4f}, ka = {x * eps:.4f}")
print(f"x I0/I1 = {bessel_term(x):.4f}, F = {F(x):.4f}")
print(f"smooth resistance = {smooth_ohm:.3f} ohm")
print(f"increase, second order = {100 * second:.3f} %")
print(f"increase, second order = {second * smooth_ohm:.3f} ohm")
print(f"increase, 3a^2/(2R^2) = {150 * eps**2:.3f} %")
print(f"increase, full solution = {100 * (full - 1):.3f} %")
print(f"higher orders = {100 * (full - 1 - second):.3f} % points")
print(f"against equal volume, second order = "
      f"{100 * eps**2 * bessel_term(x):.3f} %")
print(f"against equal volume, full solution = "
      f"{100 * (full * (1 + eps**2 / 2) - 1):.3f} %")
print(f"neck field/mean field, surface: first order "
      f"{1 + eps * surface_first:.3f}, full {neck_field(coef, x, 1.0):.3f}")
print(f"neck field/mean field, axis: first order "
      f"{1 + eps * axis_first:.3f}, full {neck_field(coef, x, 0.0):.3f}")

# Neglected effect: diffuse surface scattering
# The shift is estimated with slices in series, which ignore the slant of the
# wall and the uneven field. A dead layer normal to the wavy wall gives a
# larger shift, about 0.20 % points.
mfp = mfp_nm / R_nm
loss = surface_scattering_loss(mfp)
for value in (mfp, mfp / 2):
    assert abs(surface_scattering_loss(value) / (0.375 * value) - 1) < 0.02
theta = 2 * np.pi * np.arange(256) / 256
h = 1 + eps * np.cos(theta)
with_surface = np.mean(1 / (h**2 * (1 - 0.375 * mfp / h)))
shift = with_surface * (1 - 0.375 * mfp) - np.mean(1 / h**2)
print(f"surface scattering raises smooth resistance by "
      f"{100 * (1 / (1 - loss) - 1):.2f} %")
print(f"and shifts the relative roughness increase, slices only, by "
      f"{100 * shift:.3f} % points")

# Neglected effect: anisotropic resistivity, high-resistivity axis along wire
x_aniso = x / np.sqrt(rho_axis_ratio)
aniso = second_order_coefficient([1.0], x, rho_axis_ratio)
assert abs(aniso / F(x_aniso) - 1) < 1e-5
print(f"axial/radial resistivity = {rho_axis_ratio:.1f}: F full "
      f"{aniso:.4f}, formula {F(x_aniso):.4f}")
print(f"increase with this anisotropy, second order = {100 * eps**2 * aniso:.3f} %")
print(f"nonlocality: k times mean free path = {x * mfp:.3f}")

print("checks complete")
```

Output:

```
x = kR | F from full solver | F from Bessel formula (no unit)
   0.1 | 1.50250 | 1.50250
   0.5 | 1.56186 | 1.56186
   1.0 | 1.74019 | 1.74019
   2.0 | 2.36625 | 2.36625
   4.0 | 4.13219 | 4.13219
   6.0 | 6.07636 | 6.07636
F at x = 0.001: 1.500000
F at x = 50: 50.0077
F is 10 % above 3/2 at x = 0.784, period/R = 8.01
a/R = 0.2, x = 0.01: full ratio 1.063148, slices 1.063147
power of a in the remainder at x = 0.5: 4.013
two harmonics (1 and 0.7), x = 1: full 2.89966, sum 2.89966
Co wire: R = 100 nm, a = 15 nm, period = 400 nm
length = 10 um, resistivity = 6.0 uohm cm, mean free path = 10 nm
a/R = 0.150, x = kR = 1.5708, ka = 0.2356
x I0/I1 = 2.5618, F = 2.0618
smooth resistance = 19.099 ohm
increase, second order = 4.639 %
increase, second order = 0.886 ohm
increase, 3a^2/(2R^2) = 3.375 %
increase, full solution = 4.746 %
higher orders = 0.107 % points
against equal volume, second order = 5.764 %
against equal volume, full solution = 5.924 %
neck field/mean field, surface: first order 1.384, full 1.415
neck field/mean field, axis: first order 1.224, full 1.242
surface scattering raises smooth resistance by 3.89 %
and shifts the relative roughness increase, slices only, by 0.141 % points
axial/radial resistivity = 2.0: F full 1.7937, formula 1.7937
increase with this anisotropy, second order = 4.036 %
nonlocality: k times mean free path = 0.157
checks complete
```
